# Why shear lets a long germanium wave couple silicon's valleys

Q: I grow silicon wells along [001] with a germanium fraction that oscillates in depth. Why should a period near 1.57 nm have anything to do with the valleys?

A: Because of crystal momentum. In a silicon well on relaxed silicon-germanium, in-plane tension, helped by confinement along z, leaves two low valleys, at $+k_0$ and $-k_0$ on the z axis. A germanium wave of wave number $q$ changes the crystal momentum by $q$, and momenta that differ by a reciprocal vector are equivalent. In silicon's face-centred lattice, with cubic constant $a$, the shortest reciprocal vector along z is $4\pi/a$. The choice

$$q=\frac{4\pi}{a}-2k_0 \quad\Rightarrow\quad k_0+q=-k_0+\frac{4\pi}{a}$$

therefore takes one valley to the other. With $a=0.5431$ nm, a period $2\pi/q=1.57$ nm (15.7 Å) corresponds to $k_0=0.827\,(2\pi/a)$. The period follows $k_0$, so it is no universal number.

Q: Then translations allow the coupling. What forbids it?

A: An operation that translations do not contain. Put the two atoms of the primitive cell at $0$ and $\boldsymbol\tau=(a/4)(1,1,1)$, and define the screw

$$S:\ (x,y,z)\to(-y,x,z)+\boldsymbol\tau .$$

It takes the atom at $0$ to $\boldsymbol\tau$, and the atom at $\boldsymbol\tau$ to $(0,a/2,a/2)$, a lattice point. The crystal is unchanged, while each atomic layer has moved up by $a/4$ and turned by 90°.

Four screws make a pure translation by $a$ along z. With $(S\psi)(\mathbf r)=\psi(S^{-1}\mathbf r)$, that translation multiplies a Bloch state by $e^{-ika}$. The screw eigenvalue is thus a fourth root of $e^{-ika}$. For the two conduction branches that matter here,

$$S\psi_k=\sigma e^{-ika/4}\psi_k,\qquad \sigma=+1\ (\Delta_1),\quad \sigma=-1\ (\Delta_{2'}).$$

The valleys belong to $\Delta_1$. Without spin-orbit coupling, time reversal gives $\psi_{-k_0}=\psi_{k_0}^*$, so the eigenvalue at $-k_0$ is $e^{+ik_0a/4}$.

Q: How does that act on my germanium profile?

A: First assume a virtual crystal: every atom in a layer carries that layer's mean germanium fraction. One Fourier component of the profile is

$$W_q(\mathbf r)=\sum_{\mathbf R}e^{iqz_{\mathbf R}}\,\delta v(|\mathbf r-\mathbf R|),$$

where $\mathbf R$ runs over all atoms and $\delta v$ is the germanium-minus-silicon potential, taken as spherical. The screw sends $\mathbf R$ to $\mathbf R'$ with $z_{\mathbf R}=z_{\mathbf R'}-a/4$. Relabelling the sum gives $SW_qS^{-1}=e^{-iqa/4}W_q$.

Now insert $S$ into the intervalley element $M=\langle\psi_{-k_0}|W_q|\psi_{k_0}\rangle$. The bra supplies the complex conjugate of its eigenvalue:

$$M=\left(e^{ik_0a/4}\right)^{*}e^{-iqa/4}e^{-ik_0a/4}M=e^{-i(2k_0+q)a/4}M .$$

For the long wave, $2k_0+q=4\pi/a$. The factor is $e^{-i\pi}=-1$, hence $M=-M=0$.

A nonzero element needs $2k_0+q=8\pi n/a$ with integer $n$. The choice $n=0$ gives $|q|=2k_0$ and a period of 0.328 nm, which is hard to grow because the layers themselves are only $a/4$ apart.

Q: Can I see that cancellation layer by layer?

A: Yes. Let $u_j$ be the intervalley element of layer $j$, at $z_j=ja/4$, with unit germanium fraction. The screw moves layer $j$ to layer $j+1$, so $u_j=e^{-2ik_0a/4}u_{j+1}$, or $u_j=u_0e^{2ik_0z_j}$. Weighting by the long wave gives

$$\sum_j e^{iqz_j}u_j=u_0\sum_j e^{4\pi i z_j/a}=u_0\sum_j(-1)^j=0 .$$

Neighbouring layers cancel in pairs. The reciprocal vector $4\pi/a$ describes a period $a/2$, which distinguishes alternate layers by the orientation of their bonds. A layer-averaged composition does not record that orientation. In a finite well the sum is also weighted by the envelope density, and the cancellation is then nearly complete if that density varies little from one layer to the next.

Q: Is the screw the sole guardian of this zero?

A: No. The glide $(x,y,z)\to(-x,y,z)+\boldsymbol\tau$ also raises each layer by $a/4$. Applied twice it is a translation by $(0,a/2,a/2)$, so its eigenvalue is $\pm e^{-ika/4}$. The valley at $-k_0$ has the conjugate value with the same sign, the two signs cancel in $M$, and the same equation $M=-M$ follows.

This matters for strain. The in-plane strain $\varepsilon_{xx}=-\varepsilon_{yy}$ breaks the screw but keeps the glide, and the coupling stays zero. The tetragonal strain of an ideal (001) layer, with $\varepsilon_{xx}=\varepsilon_{yy}$, keeps both. Shear $\varepsilon_{xy}$ changes sign under both operations, so it removes both protections.

Q: Why does shear give a coupling linear in strain?

A: The screw turns a crystal with shear $\varepsilon_{xy}$ into one with $-\varepsilon_{xy}$. Repeating the insertion of $S$, with the phases of the states carried along, gives $M(-\varepsilon_{xy})=-M(\varepsilon_{xy})$. The lowest permitted power is the first.

To find its coefficient, use $\psi_{-k_0}^*=\psi_{k_0}$ to write $M=\int\psi_{k_0}W_q\psi_{k_0}\,d^3r$. Let $H_\varepsilon$ be the change of the Hamiltonian in coordinates that deform with the crystal. First-order perturbation theory gives

$$\delta\psi_{k_0}=\sum_{n\ne0}\psi_n\frac{\langle n|H_\varepsilon|\psi_{k_0}\rangle}{E_0-E_n},$$

where $n$ labels the other bands at $k_0$ and $E_0$ is the valley energy. Since $\psi_{k_0}$ occurs twice in the integral,

$$M=2\sum_{n\ne0}\frac{\langle\psi_{-k_0}|W_q|n\rangle\langle n|H_\varepsilon|\psi_{k_0}\rangle}{E_0-E_n}+\langle\psi_{-k_0}|\delta W_q|\psi_{k_0}\rangle .$$

The last term is the direct change of the germanium potential by strain. In the sum, $H_\varepsilon$ is odd under the screw and connects $\Delta_1$ to $\Delta_{2'}$. The extra minus sign of $\Delta_{2'}$ then makes its $W_q$ element allowed.

Q: What does this look like in the band structure?

A: Look at X, where $k=2\pi/a$. The $\Delta_1$ eigenvalue there is $e^{-i\pi/2}=-i$. Time reversal gives a partner with eigenvalue $+i$ at $-2\pi/a$, which is the same point modulo $4\pi/a$. That partner is the $\Delta_{2'}$ state, so the branches must meet at X.

The valley at $-k_0$ can be relabelled $k'=4\pi/a-k_0$, just beyond X. Its eigenvalue is $e^{ik_0a/4}=-e^{-ik'a/4}$, so it lies on the continued $\Delta_{2'}$ branch. The long wave is a short step across X, but from one branch to the other. Shear mixes the branches.

Keep these two branches, with separation $G$ at either valley and shear element $d$. In the basis $(\Delta_1,\Delta_{2'})$ the Hamiltonians at $k_0$ and $k'$ are

$$\begin{pmatrix}-G/2&d\\d&G/2\end{pmatrix},\qquad
\begin{pmatrix}G/2&d\\d&-G/2\end{pmatrix}.$$

Their lower states are $(\cos\phi,-\sin\phi)$ and $(-\sin\phi,\cos\phi)$, with $\tan2\phi=2d/G$. Their overlap is $-\sin2\phi$. If the germanium wave has element $w$ between states on the same branch,

$$|M|\simeq w\,\frac{2|d|}{\sqrt{G^2+4d^2}} .$$

This is linear for $2|d|\ll G$ and bends over at larger shear.

Q: How large is it for a plausible well?

A: I solved the silicon bands in plane waves with the Cohen–Bergstresser pseudopotential, interpolated smoothly between its form factors. For germanium I used a model Gaussian contrast of range 0.05 nm, scaled so that unit germanium fraction raises the valley by a rough 0.5 eV. The internal-displacement parameter, which sets how far the two sublattices shift against each other under shear, was 0.5. The valley states were held at $0.827\,(2\pi/a)$. Apart from the shear, the lattice was that of relaxed silicon, so the in-plane tension of a real well is left out.

For $\varepsilon_{xy}=0.001$, the bands give $G=0.629$ eV, $|d|=0.0154$ eV and $w=0.464$ eV. The nearest-branch term is

$$\frac{2(0.464)(0.0154)}{0.629}=0.0227\ \text{eV}.$$

Including the other bands lowers the mixing part to 0.0213 eV. The direct term adds about 0.0006 eV, giving $|M|=0.0219$ eV. The last digits are not firm. A converged plane-wave cutoff moves $G$ to 0.625 eV and $|M|$ to 0.0221 eV. Other smooth interpolations of the form factors give 0.020 to 0.022 eV, and an internal displacement between 0.4 and 0.6 gives 0.021 to 0.023 eV. Adding the strain of a well on a 30% germanium substrate (1.17% in plane, −0.9% along z) lowers $|M|$ to 0.020 eV. In relaxed silicon, states taken at the model's own minimum, with the period matched to it, give 0.027 eV because $G$ is smaller there.

A profile $\bar x+x_1\cos(qz)$ contains $e^{iqz}$ with amplitude $x_1/2$. The valley coupling is $x_1M/2$, and two degenerate levels split by twice its magnitude:

$$E_v=x_1|M|=0.05\times0.0219=0.0011\ \text{eV},$$

or about 1100 µeV. Doubling the shear multiplies $|M|$ by 1.993. The two-branch formula gives the same factor, so the small shortfall from 2 is the onset of bending.

Q: Does this survive if you do not assume first-order theory in the germanium wave?

A: I diagonalized a 12-atom cell containing a whole germanium period of $3a=1.629$ nm, with the valleys correspondingly at $\pm\tfrac56(2\pi/a)$. At the same shear and amplitude the splitting was 0.001142 eV, against 0.001144 eV from first order.

Without shear it was $2\times10^{-10}$ eV. For this commensurate period, five steps of $-q$ add up to $-2k_0$, so a fifth-order coupling is allowed. Doubling the amplitude multiplies this residual by about 32, as a fifth-order process should.

Making the two silicon sublattices artificially unequal, by ±5% in potential, also destroys the screw and the glides. At the 1.57 nm period this gives $|M|=0.036$ eV without any strain, which supports the symmetry explanation.

Q: What will my real device do to these numbers?

A: The 10 nm well, 5% mean germanium fraction and 0.002 eV dot level spacing used here are rough values in the regime of Si/SiGe quantum dots. The shear of 0.001 has to be supplied, since ideal (001) growth gives none. Real alloys most directly break the virtual-crystal assumption, because germanium occupies sites at random.

By the layer argument, each germanium atom contributes with the same magnitude and phase $e^{2ik_0z}$. Let $g=0.0999$ eV (0.103 eV at a converged cutoff) be the element of the allowed short wave, where all layers add in phase, and let $\Omega=a^3/8$ be the volume per atom. If every site is given the mean fraction, independent occupations have variance $\bar x(1-\bar x)$, so the random coupling $J$ obeys

$$\langle|J|^2\rangle=\bar x(1-\bar x)g^2\Omega\int|F|^4d^3r,\qquad
\int|F|^4d^3r=\frac{1}{2\pi l^2}\,\frac{3}{2L}.$$

Here the envelope $F$ is Gaussian in the plane, $|F|^2\propto e^{-(x^2+y^2)/l^2}$, and a half sine wave across the width $L$. With transverse mass 0.19, the level spacing gives $l=14.2$ nm. The rms splitting $2\sqrt{\langle|J|^2\rangle}$ is then $7\times10^{-5}$ eV. It replaces the ideal zero in an unstrained dot. For the assumed contrast it is about 6% of the sheared result, and a shear near $6\times10^{-5}$ would match it. These figures are only illustrative: $g$ depends strongly on the assumed range of the germanium contrast, and a modest change of that range can alter the random splitting several-fold in either direction. The sheared coupling is much less sensitive to it.

Without a vertical electric field, two sharp interfaces with 30% germanium barriers could add about $4\times10^{-5}$ eV in this model, if their phases align. This estimate uses the same uncertain $g$. In a gated dot, a vertical field presses the electron against one interface and can raise the contribution several-fold. In-plane motion matters because $k_xk_y$ is also odd under the screw. With both components at the dot's rms value it gives $5\times10^{-5}$ eV, while its first-order average vanishes in a round dot.

A larger correction is the period itself. This pseudopotential has its minimum at $0.854\,(2\pi/a)$, for which the resonant period is 1.86 nm in relaxed silicon. With the strain of a well on a 30% germanium substrate the model minimum moves to 0.848 and the layers close up along z, giving 1.77 nm; the estimate below uses the relaxed value. If your valleys sit there and you still grow 1.57 nm, the wave slips out of phase across the well. With the minimum at $k_m$, each layer's contribution acquires the extra factor $e^{2i(k_m-k_0)z}$, where $k_0$ is the value matched to the grown period. The average of this factor over the half-sine envelope density has magnitude 0.51, which would reduce the splitting to about 0.0006 eV with $M$ held fixed. The factor depends on the envelope: it is about 0.43 when the electron leaks into 30% barriers without a field, and about 0.7 under a vertical field of 5 mV/nm. The period should therefore be matched to the actual $k_0$, more closely the farther the electron density extends along z.

Q: Does spin change the rule?

A: It opens another route. Under the 90° turn, $k_xσ_x-k_yσ_y$ changes sign, where the $σ$'s are spin matrices. A spin-orbit term of this form can supply the missing minus sign without shear. It is linear in the in-plane momentum, whose average is zero in a bound dot state, so to first order it does not split the valleys there. I have not calculated its size, so the splittings above are for spinless valleys.
